# Edge mass and nonparabolicity from the cyclotron mass of a film

## Problem

A semiconductor film of known thickness $d$ lies in the plane $z=0$ to $z=d$. Its electrons occupy one isotropic conduction valley, described by a minimal Kane model. For each spin there is a conduction amplitude $c$ and a vector of three valence amplitudes $\mathbf v$, with

$$Ec=P\,\mathbf k\cdot\mathbf v,\qquad E\,\mathbf v=P\,\mathbf k\,c-E_g\mathbf v .$$

Here $E$ is measured from the bulk conduction edge, $E_g$ is the gap and $P$ is a real coupling constant. Define

$$\alpha=\frac1{E_g},\qquad \frac{\hbar^2}{2m}=\frac{P^2}{E_g}.$$

The bands are flat inside the film, and "hard wall" means $c=0$ at both surfaces. The electrons are degenerate, with sheet density $n$, and fill only the lowest subband.

(a) Show that the square of the cyclotron mass $m_c$ at the Fermi level is linear in $n$, and find the line.

(b) Up to what density does the line hold?

(c) A film with $d=10.0$ nm gives the synthetic data below. Each mass carries an independent random error with a standard deviation of 0.5 % of its value. Find the edge mass $m$ and the nonparabolicity $\alpha$, with their errors.

| $n$ ($10^{12}$ cm$^{-2}$) | $m_c$ ($m_0$) |
|---|---|
| 1.0 | 0.05274 |
| 1.5 | 0.05516 |
| 2.0 | 0.05714 |
| 2.5 | 0.05913 |
| 3.0 | 0.06133 |
| 3.5 | 0.06232 |
| 4.0 | 0.06430 |

The free-electron mass is $m_0$, and $\hbar^2/m_0=0.07620$ eV nm$^2$.

## First estimate by scaling

Let $K$ be the size of the total wave vector. Motion in the plane contributes about $n$ to $K^2$, and confinement contributes about $1/d^2$, so $K^2\sim n+1/d^2$ when numerical factors are dropped.

Near the band edge, $E\sim\hbar^2K^2/m$, and the mass rises by a fraction of order $\alpha E$. Hence

$$m_c^2-m^2\sim m^2\alpha E\sim\alpha m\hbar^2K^2 .$$

Far above the edge the model gives $E\sim PK$. The in-plane speed is then $v\sim Pk/(\hbar K)$, where $k$ is the in-plane wave number, and the mass $\hbar k/v$ is of order $\hbar^2K/P$. Since $P^2\sim\hbar^2/(\alpha m)$,

$$m_c^2\sim\frac{\hbar^4K^2}{P^2}\sim\alpha m\hbar^2K^2 .$$

The two limits have the same form in $m_c^2$. In $m_c$ itself they differ: the first is linear in $K^2$ and the second is linear in $K$. This suggests, but does not prove,

$$m_c^2\sim m^2+\alpha m\hbar^2\left(n+\frac1{d^2}\right).$$

The first and last data points supply quick numbers. Their squared masses are $2.782\times10^{-3}$ and $4.134\times10^{-3}\,m_0^2$, so the slope is about $4.51\times10^{-4}\,m_0^2$ per $10^{12}$ cm$^{-2}$ and the intercept is about $2.33\times10^{-3}\,m_0^2$. For this film $1/d^2=0.01$ nm$^{-2}=10^{12}$ cm$^{-2}$. The estimate gives

$$m\sim\sqrt{2.33\times10^{-3}-0.45\times10^{-3}}\,m_0\approx0.043\,m_0 .$$

With the slope written as $0.0451\,m_0^2$ nm$^2$,

$$\alpha\sim\frac{0.0451}{0.0762\times0.043}\ \mathrm{eV}^{-1}\approx14\ \mathrm{eV}^{-1}.$$

The omitted factors must now be found.

## Exact solution within the model

### Subband energy

For a conduction state $E>0$, so $E+E_g$ is not zero and the valence equation can be solved:

$$\mathbf v=\frac{P\,\mathbf k\,c}{E+E_g}.$$

Inserting this in the conduction equation gives

$$E(E+E_g)c=P^2\mathbf k^2c .$$

Division by $E_g$ and use of the definitions of $\alpha$ and $m$ turn it into

$$E(1+\alpha E)c=\frac{\hbar^2\mathbf k^2}{2m}c .$$

In the film $k_z=-i\,d/dz$, while the in-plane wave number $k$ remains a number. The amplitude therefore satisfies

$$-\frac{d^2c}{dz^2}=q^2c,\qquad q^2=\frac{2m}{\hbar^2}E(1+\alpha E)-k^2 .$$

The solution that vanishes at $z=0$ is $c\propto\sin qz$. The second wall requires $qd=j\pi$, with $j=1,2,\ldots$, so

$$E_j(1+\alpha E_j)=\frac{\hbar^2}{2m}\left(k^2+\frac{j^2\pi^2}{d^2}\right).$$

The normal valence amplitude is proportional to $dc/dz$ and does not vanish at the walls. The boundary condition concerns $c$ alone. This matters when real barriers are considered below.

### Cyclotron mass

In a field $B$ normal to the film, the wave vector moves along a circle of constant energy. The magnetic force gives $\hbar|d\mathbf k/dt|=evB$, where $v=\hbar^{-1}dE/dk$. The angular frequency is

$$\omega_c=\frac{|d\mathbf k/dt|}{k}=\frac{eBv}{\hbar k}.$$

The cyclotron mass is defined by $\omega_c=eB/m_c$. Therefore

$$m_c=\frac{\hbar k}{v}=\frac{\hbar^2k}{dE/dk}=\frac{\hbar^2}{2}\frac{d(k^2)}{dE},$$

where the last form uses $d(k^2)=2k\,dk$.

For the lowest subband, differentiate the energy relation at fixed $d$:

$$(1+2\alpha E)\,dE=\frac{\hbar^2}{2m}\,d(k^2).$$

Comparison with the definition gives

$$m_c=m(1+2\alpha E).$$

The energy $E$ includes the confinement energy, since it is measured from the bulk edge. The mass of a nearly empty film subband is thus already larger than $m$.

A quantum calculation gives the same mass at low field. In this spin-independent model the in-plane operator $k^2$ is that of an oscillator, with eigenvalues $(2N+1)eB/\hbar$. Neighbouring levels differ by $2eB/\hbar$ in $k^2$, so to leading order in $B$

$$\Delta E=\frac{dE}{d(k^2)}\frac{2eB}{\hbar}=\frac{\hbar eB}{m_c}.$$

For the film from which the data were made, at 1 T and $2.926\times10^{12}$ cm$^{-2}$, diagonalizing the Hamiltonian with all its components, with $k_z$ replaced by the number $\pi/d$, gives a spacing of 1.912 meV. The mass law derived next gives the same value to these digits.

### The line

Squaring the mass removes the square root that would appear if $E$ were written in terms of $k$:

$$m_c^2=m^2(1+4\alpha E+4\alpha^2E^2)=m^2\left[1+4\alpha E(1+\alpha E)\right].$$

The product $E(1+\alpha E)$ is known from the subband relation, so

$$m_c^2=m^2+4\alpha m^2\frac{\hbar^2}{2m}\left(k^2+\frac{\pi^2}{d^2}\right)
=m^2+2\alpha m\hbar^2\left(k^2+\frac{\pi^2}{d^2}\right).$$

The occupied states fill a disc of radius $k_F$. With two spins and one state per area $(2\pi)^2$ of wave-vector space for unit film area,

$$n=2\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{2\pi}.$$

Setting $k^2=2\pi n$ at the Fermi level gives the answer to (a):

$$\boxed{m_c^2=m^2+4\pi\hbar^2\alpha m\left(n+\frac{\pi}{2d^2}\right)}.$$

No expansion in $\alpha E$ has been made. Thickness shifts the line but does not change its slope. If $\alpha\to0$, both the slope and the shift vanish and $m_c=m$.

### Range of densities

The energy rises with the total squared wave vector. The second subband begins to fill when the Fermi level of the first reaches its bottom:

$$k_F^2+\frac{\pi^2}{d^2}=\frac{4\pi^2}{d^2}.$$

Thus $k_F^2=3\pi^2/d^2$, and the answer to (b) is

$$0<n<\frac{3\pi}{2d^2}.$$

The limit contains neither $m$ nor $\alpha$. For 10 nm it is $4.71\times10^{12}$ cm$^{-2}$, above every density in the table. Across the full range, the bracket $n+\pi/(2d^2)$ grows from $\pi/(2d^2)$ to $2\pi/d^2$. The excess $m_c^2-m^2$ can therefore grow by at most a factor of four before a second subband enters. A thicker film brings the intercept closer to $m^2$, but its one-subband range shrinks as $1/d^2$.

### Inverting the data

Write the fitted line as $m_c^2=I+Sn$. Comparing coefficients gives

$$S=4\pi\hbar^2\alpha m,\qquad I=m^2+\frac{\pi S}{2d^2},$$

and hence

$$m=\sqrt{I-\frac{\pi S}{2d^2}},\qquad \alpha=\frac{S}{4\pi\hbar^2m}.$$

The line extended to the negative density $-\pi/(2d^2)$ reads $m^2$. Without $d$, the two numbers $S$ and $I$ would have to determine three unknowns.

Let $x$ be the density in units of $10^{12}$ cm$^{-2}$ and $y=10^3m_c^2/m_0^2$. The seven values of $y$ are

$$2.7815,\ 3.0426,\ 3.2650,\ 3.4964,\ 3.7614,\ 3.8838,\ 4.1345 .$$

Their mean is $\bar y=3.4807$, and $\bar x=2.5$. With $t=x-\bar x$, one has $\sum t^2=7$. The unweighted least-squares slope, in units of $y$ per unit $x$, is

$$\frac{\sum ty}{\sum t^2}
=\frac{1.5(4.1345-2.7815)+(3.8838-3.0426)+0.5(3.7614-3.2650)}7
=0.4456 .$$

The intercept is $3.4807-2.5\times0.4456=2.367$. To the digits needed below,

$$S=4.4555\times10^{-4}\,m_0^2\ \text{per }10^{12}\,\mathrm{cm}^{-2},\qquad I=2.3669\times10^{-3}\,m_0^2 .$$

The thickness term corresponds to $x_d=1.5708$, so

$$m^2=(2.3669-1.5708\times0.44555)\times10^{-3}m_0^2
=1.667\times10^{-3}m_0^2,$$

which gives $m=0.0408\,m_0$.

Since $10^{12}$ cm$^{-2}=0.01$ nm$^{-2}$, the slope is also $0.044555\,m_0^2$ nm$^2$. Therefore

$$\alpha=\frac{0.044555}{4\pi\times0.07620\times0.0408}\ \mathrm{eV}^{-1}
=1.14\ \mathrm{eV}^{-1}.$$

### Errors

An error of 0.5 % in $m_c$ is an error of 1 % in $m_c^2$, because $\delta(m_c^2)=2m_c\delta m_c$. Thus $\sigma_i=0.01y_i$. The slope is a weighted sum of the $y_i$ with weights $t_i/7$, so

$$\sigma_S^2=\frac1{49}\sum_i t_i^2\sigma_i^2 .$$

This gives $\sigma_S/S=3.0$ %.

The squared edge mass is also a linear combination of the data. In the units of $y$,

$$m^2=\bar y-(\bar x+x_d)S=\sum_iw_iy_i,\qquad
w_i=\frac{1-4.0708\,t_i}{7}.$$

Adding the independent errors in quadrature gives $\sigma(m^2)=0.052\times10^{-3}m_0^2$. Since $\delta m=\delta(m^2)/(2m)$, the error in $m$ is $0.0006\,m_0$, or 1.6 % of the recovered value.

For the nonparabolicity,

$$\frac{\delta\alpha}{\alpha}=\frac{\delta S}{S}-\frac{\delta m}{m}.$$

The errors in $S$ and $m$ are not independent. Their correlation follows from the product of the two sets of weights:

$$\rho=\frac{\sum_i(t_i/7)w_i\sigma_i^2}{\sigma_S\,\sigma(m^2)}=-0.97 .$$

A steeper fitted line reaches a lower value at $-\pi/(2d^2)$. Consequently

$$\frac{\sigma_\alpha}{\alpha}=\sqrt{(2.98\,\%)^2+(1.57\,\%)^2+2(0.97)(2.98\,\%)(1.57\,\%)}\approx4.5\,\% .$$

The answer to (c) is

$$m=(0.0408\pm0.0006)\,m_0,\qquad \alpha=(1.14\pm0.05)\ \mathrm{eV}^{-1}.$$

The edge mass is $3.72\times10^{-32}$ kg. The errors of $m$ and $\alpha$ have correlation $-0.987$, so they should be quoted together.

A thickness error is separate from this noise. Differentiating $m^2=I-\pi S/(2d^2)$ at fixed $I$ and $S$ gives

$$\delta m=\frac{\pi S}{2md^3}\,\delta d .$$

The coefficient is $0.0017\,m_0$ per nm here. Using 10.3 nm instead of 10.0 nm changes the results to $0.0413\,m_0$ and $1.13$ eV$^{-1}$.

## Comparison

The scaling estimate found the correct combination $\alpha m\hbar^2$ but missed the factor $4\pi$. Of this, $2\pi$ comes from counting states and 2 from squaring the mass. The same omission made $\alpha$ about twelve times too large. The edge mass fared better, at 0.043 against $0.0408\,m_0$, because it depends on the measured slope and not on the theoretical prefactor. Its error came mainly from using $1/d^2$ in place of $\pi/(2d^2)$.

The data were made with $m=0.040\,m_0$ and $\alpha=1.20$ eV$^{-1}$. Noise-free masses came from numerical diagonalization of the film Hamiltonian; random errors were then added. Both recovered values lie within about 1.3 standard errors of the inputs. With the input values, the law at the largest density gives

$$m_c=\sqrt{1.600\times10^{-3}+4.596\times10^{-4}(4.0+1.571)}\,m_0=0.0645\,m_0,$$

as does the diagonalization.

If the thickness term is omitted, $\sqrt I=0.0487\,m_0$ is obtained. This is an estimate of the mass at the bottom of the film subband, not at the bulk edge. For the input parameters that subband starts at 0.0853 eV, where $m(1+2\alpha E)=0.0482\,m_0$.

The noise-free data also show how much curvature appears when $m_c$ is plotted instead of $m_c^2$. The best straight line through $m_c$ misses a point by at most 0.32 % of its value. This is below the 0.5 % noise, so these seven noisy points alone are weak evidence for the square law. Its support here is the derivation.

## Real films

The inputs lie in the rough regime of an InGaAs channel. The model gap $1/\alpha=0.833$ eV is somewhat above the gap of that material, roughly 0.75 eV at room temperature and 0.81 eV at low temperature. Real walls are finite. Take illustrative barriers of $V_c=2.0$ eV in the conduction band and $V_v=2.5$ eV in the valence band. Then $c$ decays in the barriers as $e^{-\kappa s}$, where $s$ is the distance from the wall, and the model equations there give

$$\kappa^2=k^2+\frac{(V_c-E)(E+E_g+V_v)}{P^2}.$$

Both $c$ and the normal valence amplitude are continuous at a wall. The latter is proportional to $(dc/dz)/(E+E_g)$ in the film and to $(dc/dz)/(E+E_g+V_v)$ in the barrier. For the lowest subband, which is even about the middle of the film, this requires

$$\frac{q\tan(qd/2)}{E+E_g}=\frac{\kappa}{E+E_g+V_v},$$

with $E(1+\alpha E)=\hbar^2(k^2+q^2)/(2m)$. The solution has $q<\pi/d$. The barriers also lower the second subband, which now begins to fill at about $3.2\times10^{12}$ cm$^{-2}$. The two highest densities in the table would therefore lie outside the one-subband range of such a film. If all electrons are nevertheless kept in the first subband, noise-free masses at the seven densities, inverted with the nominal thickness, give $0.0356\,m_0$ and $1.36$ eV$^{-1}$. Leaving out the two highest densities does not change these values to the digits shown. An effective thickness $\pi/q$ of 12.35 nm, taken from the barrier solution at the mean density, improves these to $0.0389\,m_0$ and $1.25$ eV$^{-1}$. It is not a complete cure because $q$ now depends on $k$. Differentiating the energy relation then gives $m_c=m(1+2\alpha E)/[1+d(q^2)/d(k^2)]$, which has an extra denominator.

Gating bends the bands. Two estimates keep the electron profile fixed at $\sin^2(\pi z/d)$ and use a relative permittivity of 14, so they are not self-consistent. Symmetric gating gives $0.0401\,m_0$ and $1.18$ eV$^{-1}$. One-sided gating, with a wall field of 0.52 MV/cm at the largest density, gives $0.0381\,m_0$ and $1.39$ eV$^{-1}$. The fixed profile overstates the one-sided shift. When the charge is allowed to relax toward the gate, the one-sided values become about $0.0390\,m_0$ and $1.30$ eV$^{-1}$, while the symmetric ones stay the same to the digits shown. Of the wall and gating effects, finite barriers then disturb both the edge mass and $\alpha$ most. The barrier shifts and the one-sided shifts exceed the statistical errors.

A split-off valence band changes the meaning of $\alpha$. With a splitting of 0.33 eV, and the gap and edge mass held fixed, the true edge nonparabolicity is $1.11$ eV$^{-1}$ instead of $1/E_g=1.20$ eV$^{-1}$. The inversion returns $1.10$ eV$^{-1}$ and $0.0401\,m_0$. It still measures the band's nonparabolicity well, but the reciprocal of that number is no longer the gap.

Temperature restricts the measurement. In the ideal film with flat bands and hard walls, the second subband lies 25.9 meV above the Fermi level at the largest density, far more than the thermal energy of 0.36 meV at 4.2 K. In the same film at 300 K, 4.4 % of the electrons would occupy upper subbands at the largest density, and the one-subband assumption would fail at that level. Degeneracy fails more seriously at the low end. At the smallest density the chemical potential lies only about $1.6\,k_BT$ above the subband bottom, and a thermally averaged mass is roughly 5 % above the Fermi-level value, ten times the noise. The inversion should therefore not be applied to room-temperature data. Remote bands, spin splitting, strain, disorder and many-body changes of the mass are left out of all these estimates. The remaining values are listed in the numerical output.

A second film of the same material can test the walls. In the ideal model, films of thickness $d_1$ and $d_2$ share the slope $S$, and their intercepts obey

$$I_1-I_2=\frac{\pi S}{2}\left(\frac1{d_1^2}-\frac1{d_2^2}\right).$$

The edge mass has cancelled. A disagreement beyond the errors shows that the nominal thicknesses or another assumption of the model must be revised before $m$ and $\alpha$ are assigned to the bulk band.

## Values computed for the example and the checks

```
Input edge mass: 0.040 m0
Input nonparabolicity: 1.20 1/eV
Model gap 1/alpha: 0.8333 eV
Film thickness: 10.0 nm
hbar^2/m0: 0.076200 eV nm^2
Confinement density pi/(2d^2): 1.5708 1e12 cm^-2
Second-subband onset density: 4.7124 1e12 cm^-2
First subband bottom: 0.0853 eV
Second subband bottom: 0.2812 eV
Fermi energy at largest density: 0.2552 eV
True slope: 4.5963e-04 m0^2 per 1e12 cm^-2
True intercept: 2.3220e-03 m0^2
Relative noise in mass data: 0.5 %
Density (1e12 cm^-2), noise-free mass (m0), data mass (m0):
  1.0  0.05274  0.05274
  1.5  0.05488  0.05516
  2.0  0.05693  0.05714
  2.5  0.05891  0.05913
  3.0  0.06083  0.06133
  3.5  0.06269  0.06232
  4.0  0.06450  0.06430
Worst line residual, squared mass: 3.4e-06 %
Worst line residual, plain mass: 0.32 %
Fitted slope: 4.4555e-04 m0^2 per 1e12 cm^-2
Fitted intercept: 2.3669e-03 m0^2
Root of intercept, no thickness term: 0.0487 m0
Recovered edge mass: 0.0408 +- 0.0006 m0
Recovered edge mass: 3.719e-32 kg
Recovered nonparabolicity: 1.140 +- 0.051 1/eV
Correlation of the two errors: -0.987 (no unit)
Landau test density: 2.926 1e12 cm^-2 at 1 T
Landau spacing, diagonalized: 1.9118 meV
Landau spacing, from mass law: 1.9118 meV
Edge-mass change per thickness error: 0.00171 m0/nm
Thickness +0.3 nm: 0.0413 m0, 1.126 1/eV
Neglected effects: noise-free data, inverted with the simple law
Barrier offsets: 2.0 eV (c), 2.5 eV (v)
Finite barriers, nominal d: 0.0356 m0, 1.363 1/eV
Effective thickness: 12.35 nm
Finite barriers, effective d: 0.0389 m0, 1.245 1/eV
Relative permittivity: 14 (no unit)
Largest one-sided wall field: 0.517 MV/cm
Symmetric bending: 0.0401 m0, 1.177 1/eV
One-sided bending: 0.0381 m0, 1.394 1/eV
Split-off energy: 0.33 eV
Edge nonparabolicity with split-off band: 1.110 1/eV
Split-off band, inverted: 0.0401 m0, 1.099 1/eV
Upper-subband share at 300 K, top density: 4.4 %
Second subband above Fermi level: 25.9 meV
Thermal energy at 4.2 K: 0.362 meV
```
